# Temperature Change from the Latent Heat of BaTiO3: Leading Order and Corrections: test program

```python
"""
Result under test: a thermally isolated BaTiO3 crystal, cubic at its transition
temperature T0 and driven by a field into the tetragonal phase with polarization
P0, warms to T0*exp(dS/C), i.e. by about T0*dS/C = 1.6 K.
Symbols (SI inside the program):
  dS   entropy jump per volume        C   heat capacity at fixed polarization
  P0   polarization jump at T0        D   T0 minus the Curie-Weiss temperature
  a, b, c   Landau coefficients of a(T-theta)P^2/2 - bP^4/4 + cP^6/6 - E P
"""
import numpy as np
from scipy.constants import k as k_B, epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

KV_CM = 1.0e5          # one kV/cm in V/m
T0, dS, C = 400.0, 12.0e3, 3.0e6
P0, D = 0.18, 10.0
cell_edge = 0.40e-9
breakdown = 30 * KV_CM  # rough value for bulk ceramic
theta = T0 - D
a = 2 * dS / P0**2
b = 4 * a * D / P0**2
c = 3 * a * D / P0**4


def internal_field(P, T):
    return a * (T - theta) * P - b * P**3 + c * P**5


def landau(P, T, E):
    return a*(T - theta)*P**2/2 - b*P**4/4 + c*P**6/6 - E*P


def stationary_states(T, E):
    r = np.roots([c, 0, -b, 0, a * (T - theta), -E])
    r = r[np.abs(r.imag) < 1e-9].real
    return np.sort(r[r >= 0])


def gibbs(T, E):
    lattice = C * (T - T0) - C * T * np.log(T / T0)
    return lattice + min(landau(P, T, E) for P in stationary_states(T, E))


def entropy(T, E, h):
    return -(gibbs(T + h, E) - gibbs(T - h, E)) / (2 * h)


# Entropy jump and latent heat from the minimized free energy and the energy
jump = entropy(T0 + 1e-4, 0, 5e-5) - entropy(T0 - 1e-4, 0, 5e-5)
assert abs(jump / dS - 1) < 1e-3
latent = T0 * dS
energy_jump = a*theta*P0**2/2 + b*P0**4/4 - c*P0**6/6
assert abs(energy_jump / latent - 1) < 1e-10

# Adiabatic temperature rise: formula against numerical isentrope
rise_linear = latent / C
rise = T0 * np.expm1(dS / C)
E_full = 2 * dS * rise / P0
T_numeric = brentq(lambda T: entropy(T, E_full, 1e-3), T0 + 0.5, T0 + 2.5)
assert abs(T_numeric - T0 - rise) < 1e-4
assert abs((rise / rise_linear - 1) / (dS / (2 * C)) - 1) < 0.01


# Coexistence line under field: equal depth of the two minima
def coexistence_T(E):
    def difference(T):
        s = stationary_states(T, E)
        return landau(s[-1], T, E) - landau(s[0], T, E)
    return brentq(difference, T0, T0 + 3, xtol=1e-11)


slope = P0 / dS
assert abs((coexistence_T(100.0) - T0) / 100.0 / slope - 1) < 1e-3


def tetragonal_entropy(E):
    T = coexistence_T(E)
    return C * np.log(T / T0) - a * stationary_states(T, E)[-1]**2 / 2


E_end = brentq(tetragonal_entropy, 100.0, 1.7 * KV_CM)
T_end = coexistence_T(E_end)
P_end = stationary_states(T_end, E_end)[-1]
assert 0.9 * rise < T_end - T0 < rise and E_end < E_full and P_end < P0

# Excess heat capacity of the tetragonal phase at zero field
C_excess = latent / (2 * D)
C_fd = T0 * (entropy(T0 - 0.01, 0, 5e-3) - entropy(T0 - 0.03, 0, 5e-3)) / 0.02
assert abs((C_fd - C) / C_excess - 1) < 0.02


# Uniform isentropes starting from the unpolarized crystal
def isentrope_T(P, T_start):
    return T_start * np.exp(a * P**2 / (2 * C))


def isentrope_E(P, T_start):
    return internal_field(P, isentrope_T(P, T_start))


E_high = 10 * KV_CM
P_high = brentq(lambda P: isentrope_E(P, T0) - E_high, P0, 2 * P0)
rise_high = isentrope_T(P_high, T0) - T0
T_check = brentq(lambda T: entropy(T, E_high, 1e-3), T0 + 0.5, T0 + 6)
assert abs(T_check - T0 - rise_high) < 1e-4 and rise_high > rise

# Lowest start temperature from which field removal restores the cubic phase
# without nucleation, if no heat is exchanged during the cycle (the small entropy
# production of the switching is neglected)
best = minimize_scalar(
    lambda P: -(theta + (b*P**2 - c*P**4)/a) * np.exp(-a*P**2/(2*C)),
    bounds=(0.5 * P0, P0), method="bounded", options={"xatol": 1e-10})
T_return = -best.fun
E_peak = 5 * KV_CM


def field_cycle(T_start):
    """Relaxation with self-heating: ramp up, ramp down, hold at zero field."""
    unit = a * D * P0

    def rates(t, y, E_initial, ramp):
        P, T = y[0] * P0, T_start + y[1]
        E = E_initial + ramp * t
        v = (E - internal_field(P, T)) / unit
        work = E + a * theta * P + b * P**3 - c * P**5
        return [v, work * v * P0 / C]

    y, ends = [0.0, 0.0], []
    r = E_peak / 2000
    for E_initial, ramp, span in ((0, r, 2000), (E_peak, -r, 2000), (0, 0, 1000)):
        s = solve_ivp(rates, (0, span), y, method="LSODA", rtol=1e-9,
                      atol=1e-11, max_step=5.0, args=(E_initial, ramp))
        assert s.success
        y = s.y[:, -1]
        ends.append(y.copy())
    return ends


margin = 0.3
T_above, T_below = T_return + margin, T_return - margin
above, below = field_cycle(T_above), field_cycle(T_below)
assert abs(above[-1][0]) < 0.01 and below[-1][0] > 0.7
cycle_heat = above[-1][1]
P_rev = brentq(lambda P: isentrope_E(P, T_above) - E_peak, 0.9 * P0, 2 * P0)
rise_rev = isentrope_T(P_rev, T_above) - T_above
extra = above[0][1] - rise_rev
assert 0 < extra < E_peak * P_rev / C and cycle_heat > 0
onset = minimize_scalar(lambda P: -isentrope_E(P, T_above),
                        bounds=(0, 0.6 * P0), method="bounded")
E_onset = -onset.fun
assert E_onset < E_peak

# Passive metal sharing the heat at fixed polarization (rough metal heat capacity)
C_metal, volume_ratio = 4.0e6, 0.25
load = C_metal * volume_ratio / C
rise_shared = rise / (1 + load)
exchange = solve_ivp(lambda t, y: [y[1] - y[0], (y[0] - y[1]) / load],
                     (0, 20), [rise, 0.0], rtol=1e-9, atol=1e-11)
assert np.allclose(exchange.y[:, -1], rise_shared, atol=1e-6)

# Microscopic scale
volume = cell_edge**3
S_cell = dS * volume / k_B
C_cell = C * volume / k_B
assert abs(C_cell / 15 - 1) < 0.15 and S_cell < 0.1 * np.log(6)

print(f"Transition temperature T0: {T0:.0f} K")
print(f"Entropy jump: {dS/1e3:.1f} kJ/(m^3 K)")
print(f"Heat capacity: {C/1e6:.1f} MJ/(m^3 K)")
print(f"Polarization jump P0 (rough): {P0*100:.1f} uC/cm2")
print(f"T0 minus Curie-Weiss temperature, D (rough): {D:.1f} K")
print(f"Latent heat: {latent/1e6:.2f} MJ/m^3")
print(f"Ratio entropy jump / heat capacity: {dS/C:.5f}")
print(f"Temperature rise, linear estimate: {rise_linear:.4f} K")
print(f"Temperature rise, exponential formula: {rise:.4f} K")
print(f"Temperature rise, numerical isentrope: {T_numeric-T0:.4f} K")
print(f"Cell edge (rough): {cell_edge*1e9:.2f} nm")
print(f"Entropy jump per cell: {S_cell:.4f} k_B")
print(f"Six-site order-disorder entropy ln 6: {np.log(6):.3f} k_B")
print(f"Heat capacity per cell: {C_cell:.2f} k_B (classical: 15 k_B)")
print(f"Landau a: {a:.4e} V m/(C K)")
print(f"Landau b: {b:.4e} V m^5/C^3")
print(f"Landau c: {c:.4e} V m^9/C^5")
print(f"Curie constant implied by a: {1/(epsilon_0*a):.3e} K")
print(f"Transition shift with field: {slope*KV_CM:.3f} K per kV/cm")
print(f"Straight-line Clausius-Clapeyron field: {rise/slope/KV_CM:.3f} kV/cm")
print(f"Field where conversion is complete: {E_end/KV_CM:.3f} kV/cm")
print(f"Temperature rise there: {T_end-T0:.3f} K")
print(f"Polarization there: {P_end*100:.2f} uC/cm2")
print(f"Field for P = P0 at the final temperature: {E_full/KV_CM:.3f} kV/cm")
print(f"Excess tetragonal heat capacity: {C_excess/1e6:.3f} MJ/(m^3 K)")
print(f"Excess as share of C: {100*C_excess/C:.1f} %")
print(f"Higher field tried: {E_high/KV_CM:.1f} kV/cm")
print(f"Polarization at higher field: {P_high*100:.2f} uC/cm2")
print(f"Temperature rise at higher field: {rise_high:.3f} K")
print(f"Lowest start for return without nucleation or heat exchange: {T_return:.2f} K")
print(f"Cycle peak field: {E_peak/KV_CM:.1f} kV/cm")
print(f"Cycle A start: {T_above:.2f} K")
print(f"Cycle A switch-on field, no nucleation: {E_onset/KV_CM:.2f} kV/cm")
print(f"Cycle A reversible rise at peak field: {rise_rev:.3f} K")
print(f"Cycle A extra rise from irreversibility: {extra:.4f} K")
print(f"Cycle A final P/P0: {abs(above[-1][0]):.3f}")
print(f"Cycle A warming left after full cycle: {cycle_heat:.4f} K")
print(f"Cycle B start: {T_below:.2f} K")
print(f"Cycle B final P/P0: {below[-1][0]:.3f}")
print(f"Passive metal volume per active volume: {volume_ratio:.2f}")
print(f"Metal heat capacity (rough): {C_metal/1e6:.1f} MJ/(m^3 K)")
print(f"Passive/active heat capacity ratio r: {load:.3f}")
print(f"Temperature rise shared with metal at fixed polarization: {rise_shared:.3f} K")
print(f"Breakdown field (rough): {breakdown/KV_CM:.0f} kV/cm")
print(f"Breakdown field / field for P = P0: {breakdown/E_full:.1f}")
print(f"Transition above a 300 K room: {T0-300:.0f} K")
print("all assertions hold")
```

Printed output:

```
Transition temperature T0: 400 K
Entropy jump: 12.0 kJ/(m^3 K)
Heat capacity: 3.0 MJ/(m^3 K)
Polarization jump P0 (rough): 18.0 uC/cm2
T0 minus Curie-Weiss temperature, D (rough): 10.0 K
Latent heat: 4.80 MJ/m^3
Ratio entropy jump / heat capacity: 0.00400
Temperature rise, linear estimate: 1.6000 K
Temperature rise, exponential formula: 1.6032 K
Temperature rise, numerical isentrope: 1.6032 K
Cell edge (rough): 0.40 nm
Entropy jump per cell: 0.0556 k_B
Six-site order-disorder entropy ln 6: 1.792 k_B
Heat capacity per cell: 13.91 k_B (classical: 15 k_B)
Landau a: 7.4074e+05 V m/(C K)
Landau b: 9.1449e+08 V m^5/C^3
Landau c: 2.1169e+10 V m^9/C^5
Curie constant implied by a: 1.525e+05 K
Transition shift with field: 1.500 K per kV/cm
Straight-line Clausius-Clapeyron field: 1.069 kV/cm
Field where conversion is complete: 1.054 kV/cm
Temperature rise there: 1.541 K
Polarization there: 17.65 uC/cm2
Field for P = P0 at the final temperature: 2.138 kV/cm
Excess tetragonal heat capacity: 0.240 MJ/(m^3 K)
Excess as share of C: 8.0 %
Higher field tried: 10.0 kV/cm
Polarization at higher field: 19.65 uC/cm2
Temperature rise at higher field: 1.912 K
Lowest start for return without nucleation or heat exchange: 402.28 K
Cycle peak field: 5.0 kV/cm
Cycle A start: 402.58 K
Cycle A switch-on field, no nucleation: 3.89 kV/cm
Cycle A reversible rise at peak field: 1.582 K
Cycle A extra rise from irreversibility: 0.0066 K
Cycle A final P/P0: 0.000
Cycle A warming left after full cycle: 0.0171 K
Cycle B start: 401.98 K
Cycle B final P/P0: 0.859
Passive metal volume per active volume: 0.25
Metal heat capacity (rough): 4.0 MJ/(m^3 K)
Passive/active heat capacity ratio r: 0.333
Temperature rise shared with metal at fixed polarization: 1.202 K
Breakdown field (rough): 30 kV/cm
Breakdown field / field for P = P0: 14.0
Transition above a 300 K room: 100 K
all assertions hold
```
